\section*{Logarithmic interaction of charges in a high-permittivity film in vacuum}

\section{A film that lets no flux escape}

Put a unit point charge in a film of thickness $d$ and suppose that its permittivity $\epsilon$ is so large that no field line leaves through the faces. All the flux then runs sideways. Draw a cylinder of radius $\rho\gg d$ around the charge, cutting the film. Its wall inside the film has area $2\pi\rho d$, and Gauss's law gives
\begin{equation}
\epsilon E\,2\pi\rho d=4\pi
\quad\Longrightarrow\quad
E=\frac{2}{\epsilon d\,\rho}=\frac{1}{r_0\rho},\qquad r_0=\frac{\epsilon d}{2}.
\label{eq:trap}
\end{equation}
A force proportional to $1/\rho$ integrates to a logarithmic energy, $-(1/r_0)\ln\rho+\text{const}$.

This case leaves two things open: the constant, and the distance at which leakage spoils the picture. Two derivations settle both. The first treats the film as a sheet; the second keeps its thickness and bounds the error of the first.

Hartree atomic units are used, with Coulomb energy $1/r$ between unit charges in vacuum. The film occupies $|z|<a$, $a=d/2$, with vacuum on both sides. Its permittivity $\epsilon>1$ is local, linear, static and isotropic. Two fixed unit charges of equal sign sit at heights $z$ and $z'$ in the film, a lateral distance $\rho$ apart. $V$ is their mutual energy; the energy of each charge in its own image field does not depend on $\rho$ and is left out. For opposite charges $V$ changes sign.

\section{First derivation: a polarizable sheet}

\subsection{The kernel}

Fourier transform the potential $\phi$ of one charge in the plane, with wave number $k$. Poisson's equation becomes
\begin{equation}
-(\epsilon\phi')'+\epsilon k^2\phi=4\pi\delta(z-z'),
\label{eq:poisson}
\end{equation}
where the prime on $\phi$ means $d/dz$ and $\epsilon$ is replaced by 1 outside. There $\phi$ decays as $e^{-k|z|}$. Since $\epsilon\phi'$ is continuous at a face, just inside the film
\begin{equation}
\epsilon\phi'(a)=-k\phi(a),\qquad \epsilon\phi'(-a)=k\phi(-a).
\label{eq:bc}
\end{equation}
Integrate (\ref{eq:poisson}) over the film and call the average potential $\bar\phi$:
\begin{equation}
\epsilon d\,k^2\bar\phi+k\,[\phi(a)+\phi(-a)]=4\pi .
\label{eq:balance}
\end{equation}
The first term is flux carried sideways, the second is flux lost through the faces. Nothing has been approximated yet.

Now assume that the potential is uniform across the film, $\phi(\pm a)=\bar\phi=\Phi$. Then $\Phi\,(2k+\epsilon dk^2)=4\pi$, or
\begin{equation}
\Phi(k)=\frac{2\pi}{k(1+r_0k)} .
\label{eq:sheet}
\end{equation}
Three things make the potential vary with $z$. The slope (\ref{eq:bc}) at a face gives a relative change of order $ka/\epsilon$. The curvature $\phi''=k^2\phi$ gives $k^2a^2$. The source bends the slope by $4\pi/\epsilon$, which over a length $a$ and relative to $\Phi$ gives order $(ka/\epsilon)(1+r_0k)=ka/\epsilon+k^2a^2$. All are small for $kd\ll1$, so the sheet should serve for $\rho\gg d$.

Transforming back, with the angular integral giving $2\pi J_0(k\rho)$,
\begin{equation}
V_{\rm RK}(\rho)=\int_0^\infty\frac{k\,dk}{2\pi}J_0(k\rho)\Phi(k)
=\int_0^\infty\frac{J_0(k\rho)}{1+r_0k}\,dk .
\label{eq:rkint}
\end{equation}

\subsection{Closed form}

Write $1/(1+r_0k)=\int_0^\infty e^{-t(1+r_0k)}dt$ and use $\int_0^\infty J_0(k\rho)e^{-kh}dk=(\rho^2+h^2)^{-1/2}$ with $h=r_0t$. The order of integration may be exchanged because $\int_0^KJ_0(k\rho)e^{-kh}dk$ is bounded uniformly in $K$ and $h$. With $s=\rho/r_0$ and $t=sw$,
\begin{equation}
V_{\rm RK}=\int_0^\infty\frac{e^{-t}\,dt}{\sqrt{\rho^2+r_0^2t^2}}
=\frac{I(s)}{r_0},\qquad
I(s)=\int_0^\infty\frac{e^{-sw}}{\sqrt{1+w^2}}\,dw .
\label{eq:I}
\end{equation}
Differentiate twice, add $I$, and integrate by parts:
\begin{align}
I''+I&=\int_0^\infty e^{-sw}\sqrt{1+w^2}\,dw
=\frac1s+\frac1s\int_0^\infty\frac{w\,e^{-sw}}{\sqrt{1+w^2}}dw
=\frac1s-\frac{I'}{s}.
\end{align}
Thus $I''+I'/s+I=1/s$. The Struve function $H_0$ obeys this equation with $2/(\pi s)$ on the right, so $I=\frac{\pi}{2}H_0+AJ_0+BY_0$.

The behaviour at small $s$ fixes $A$ and $B$. Integrating (\ref{eq:I}) by parts and putting $x=sw$,
\begin{equation}
I=\int_0^\infty e^{-x}\,{\rm arsinh}\frac{x}{s}\,dx
\;\to\;\int_0^\infty e^{-x}\ln\frac{2x}{s}\,dx=\ln\frac2s-\gamma ,
\label{eq:small}
\end{equation}
where $\gamma$ is Euler's constant, $-\gamma=\int_0^\infty e^{-x}\ln x\,dx$. As $s\to0$, $H_0\to0$, $J_0\to1$ and $Y_0\to(2/\pi)[\ln(s/2)+\gamma]$. Matching the logarithm gives $B=-\pi/2$; the constant then gives $A=0$. The result is the Rytova--Keldysh potential,
\begin{equation}
V_{\rm RK}(\rho)=\frac{\pi}{2r_0}\left[H_0\!\left(\frac{\rho}{r_0}\right)-Y_0\!\left(\frac{\rho}{r_0}\right)\right].
\label{eq:rk}
\end{equation}

\subsection{Near and far limits}

Define $R(s)=I(s)-\ln(2/s)+\gamma$, which vanishes at $s=0$ by (\ref{eq:small}). Since $1/s=\int_0^\infty e^{-sw}dw$,
\begin{equation}
R'(s)=I'+\frac1s=\int_0^\infty e^{-sw}\left(1-\frac{w}{\sqrt{1+w^2}}\right)dw\equiv\eta(s).
\label{eq:eta}
\end{equation}
The bracket is positive and its integral is $[w-\sqrt{1+w^2}]_0^\infty=1$, so $0<\eta<1$ for $s>0$. Therefore
\begin{equation}
V_{\rm RK}=\frac1{r_0}\left[\ln\frac{2r_0}{\rho}-\gamma+R\right],\quad 0\le R\le\frac{\rho}{r_0};
\qquad
-\frac{dV_{\rm RK}}{d\rho}=\frac{1-s\eta}{r_0\rho}.
\label{eq:log}
\end{equation}
The force of the opening case returns, with a relative error below $\rho/r_0$, and the constant is now known.

The share of flux still in the film at radius $\rho$ is $\epsilon\,2\pi\rho d\,\bar E/4\pi=r_0\rho\bar E$, where $\bar E$ is the radial field averaged over the thickness. In the sheet model this is $1-s\eta$. The force departs from $1/(r_0\rho)$ by just the share that has leaked out.

For large $s$, use $1-w^2/2\le(1+w^2)^{-1/2}\le1$ in (\ref{eq:I}):
\begin{equation}
\frac1\rho\left(1-\frac{r_0^2}{\rho^2}\right)\le V_{\rm RK}\le\frac1\rho .
\label{eq:far}
\end{equation}
Far away the charges interact as if the film were absent. Although $r_0$ is called a screening length, it marks the passage of the field into vacuum, and no exponential decay sets in there.

\section{Second derivation: the film with its thickness}

\subsection{Solving for all heights}

Split the source in (\ref{eq:poisson}) into parts even and odd in $z$, $2\pi[\delta(z-z')\pm\delta(z+z')]$. It is enough to solve for $z,z'>0$; parity gives the rest, and continuity gives heights on the midplane. Let $z_<$ and $z_>$ be the smaller and larger height. The function
\begin{equation}
u(z)=\cosh k(a-z)+\frac1\epsilon\sinh k(a-z)
\end{equation}
has $u(a)=1$ and $u'(a)=-k/\epsilon$, so it satisfies (\ref{eq:bc}). The even solution is $C\cosh(kz_<)\,u(z_>)$. The source requires the slope to jump by $-2\pi/\epsilon$:
\begin{equation}
C\,[\cosh(kz)\,u'-k\sinh(kz)\,u]=-\frac{2\pi}{\epsilon}.
\end{equation}
The bracket is a Wronskian and does not depend on $z$. At $z=a$ it equals $-(k/\epsilon)(\cosh ka+\epsilon\sinh ka)$, which gives $C$. The odd part follows with $\sinh$ and $\cosh$ exchanged in the inner function. Writing $F=k\phi/2\pi$,
\begin{equation}
V=\int_0^\infty J_0(k\rho)(F_e+F_o)\,dk,\quad
F_e=\frac{\cosh(kz_<)u(z_>)}{\cosh ka+\epsilon\sinh ka},\quad
F_o=\frac{\sinh(kz_<)u(z_>)}{\sinh ka+\epsilon\cosh ka}.
\label{eq:F}
\end{equation}

Two midplane charges give a useful special case. With $\beta=(\epsilon-1)/(\epsilon+1)$,
\begin{equation}
F=\frac1\epsilon\,\frac{1+\beta e^{-kd}}{1-\beta e^{-kd}}
=\frac1\epsilon\Big(1+2\sum_{n\ge1}\beta^ne^{-nkd}\Big),\quad
V=\frac1\epsilon\Big(\frac1\rho+2\sum_{n\ge1}\frac{\beta^n}{\sqrt{\rho^2+n^2d^2}}\Big).
\label{eq:images}
\end{equation}
These are image charges. For $\rho\ll d$ the sum becomes $-(1/d)\ln(1-\beta)$, and
\begin{equation}
V\to\frac1{\epsilon\rho}+\frac1{r_0}\ln\frac{\epsilon+1}{2}.
\label{eq:near}
\end{equation}
The force is then the bulk one, $1/(\epsilon\rho^2)$, and the logarithmic law fails.

\subsection{Turning the integral}

For real $k$, $F=F_e+F_o$ is real and $J_0={\rm Re}\,H_0^{(1)}$, the Hankel function. The path can be turned to $k=iq$ if $F$ is bounded and free of poles in the first quadrant. The denominators in (\ref{eq:F}) are $\frac12(\epsilon+1)e^{ka}(1\mp\beta e^{-kd})$, of modulus at least $e^{a\,{\rm Re}k}$ there, since $\frac12(\epsilon+1)(1-\beta)=1$. The numerators have modulus at most $2e^{a\,{\rm Re}k}$. Hence $|F_e|$ and $|F_o|$ stay below 2, and the decay of $H_0^{(1)}$ removes the distant arc. With $H_0^{(1)}(iq\rho)=(2/\pi i)K_0(q\rho)$ and $dk=i\,dq$,
\begin{equation}
V=\frac2\pi\int_0^\infty K_0(q\rho)\,{\rm Re}F(iq)\,dq .
\end{equation}
Let $\theta=qa$ and $\alpha=q(a-z_>)$. Multiplying by the conjugate denominators, the real numerators are
\begin{align}
\text{even:}&\quad\cos(qz_<)\,(\cos\alpha\cos\theta+\sin\alpha\sin\theta)=\cos qz_<\cos qz_>,\\
\text{odd:}&\quad\sin(qz_<)\,(\cos\alpha\sin\theta-\sin\alpha\cos\theta)=\sin qz_<\sin qz_> .
\end{align}
So, for all heights in the film,
\begin{equation}
V=\frac2\pi\int_0^\infty\! K_0(q\rho)\,[\cos qz\cos qz'\,L+\sin qz\sin qz'\,M]\,dq,
\label{eq:modes}
\end{equation}
\begin{equation}
L=\frac1{\cos^2\theta+\epsilon^2\sin^2\theta},\qquad
M=\frac1{\sin^2\theta+\epsilon^2\cos^2\theta}.
\end{equation}
For large $\epsilon$ these are rows of narrow peaks. The same turn applied to (\ref{eq:rkint}) replaces the bracket by $L_0={\rm Re}(1+iqr_0)^{-1}=1/(1+\epsilon^2\theta^2)$, which is the shape of the peak of $L$ at $q=0$. The sheet model keeps this peak. The others sit at $q=n\pi/d$, where $K_0(q\rho)$ is exponentially small for $\rho\gg d$.

\subsection{The error}

Take first $\theta<\pi/4$. Then
\begin{equation}
L-L_0=\frac{\epsilon^2(\theta^2-\sin^2\theta)+\sin^2\theta}{(\cos^2\theta+\epsilon^2\sin^2\theta)(1+\epsilon^2\theta^2)}\ge0 .
\end{equation}
Since $\theta^2-\sin^2\theta\le\theta^4/3$, the first part is at most $\theta^2/(3\epsilon^2\sin^2\theta)\le\pi^2/(24\epsilon^2)$. The second is at most $1/\epsilon^2$. Hence $L-L_0\le1.42/\epsilon^2$. Because $|qz|,|qz'|\le\theta$, replacing the cosines by 1 costs at most $\sin^2\theta\,L\le1/\epsilon^2$, with the opposite sign. The odd term is at most $\tan^2\theta/\epsilon^2\le1/\epsilon^2$ in size. The bracket in (\ref{eq:modes}) therefore differs from $L_0$ by less than $5/(2\epsilon^2)$.

For $\theta>\pi/4$ the difference is at most $L+M+L_0$, with $L_0\le16/(\pi^2\epsilon^2)<5/(2\epsilon^2)$. Over any interval of length $\pi/2$ in $\theta$, $L+M$ integrates to $\int_0^\pi L\,d\theta=\pi/\epsilon$, because $M(\theta)=L(\theta+\pi/2)$. As $K_0$ decreases, take its value at the left end of each interval, $q=(2m+1)\pi/2d$. With $dq=d\theta/a$ and $\int_0^\infty K_0(q\rho)dq=\pi/2\rho$,
\begin{equation}
|V-V_{\rm RK}|\le\frac{5}{2\epsilon^2\rho}+\frac{4}{\epsilon d}\sum_{m\ge0}K_0\!\left(\frac{(2m+1)\pi\rho}{2d}\right).
\label{eq:bound}
\end{equation}

\section{What each derivation assumes}

Both take a local, linear, static film and fixed charges. The sheet derivation adds that the potential is uniform across the thickness. It yields (\ref{eq:rk}) quickly and shows the cause, a balance between sideways and escaping flux, but gives only an order of magnitude for its error. The second derivation drops uniformity, needs the analytic properties of $F$, and turns the assumption into the bound (\ref{eq:bound}).

Measured against the energy scale $1/r_0$, the two terms of the bound are $5d/(4\epsilon\rho)$ and $2\sum K_0$. Both are small for $\rho\gg d$ when $\epsilon$ is large, whatever the heights. The logarithm needs more than the Rytova--Keldysh form: by (\ref{eq:log}) it also needs $\rho\ll r_0$. The window $d\ll\rho\ll r_0$ is wide only if $\epsilon\gg1$.

\section{Numbers for a thin membrane}

Take $d=5$ nm and $\epsilon=100$. Then $r_0=100\times5/2=250$ nm. With $e^2/4\pi\varepsilon_0=1.440$ eV\,nm, the energy scale is $1440/250=5.76$ meV, or $2.12\times10^{-4}$ hartree. At $\rho=20$ nm, $s=0.08$ and the logarithm gives $5.76\,(\ln25-0.577)=15.22$ meV. Midplane energies in meV, with the film column from (\ref{eq:images}), are:

\begin{center}
\begin{tabular}{rrrr}
$\rho$ (nm) & film & Rytova--Keldysh & logarithm\\
2 & 29.30 & 28.52 & 28.48\\
5 & 23.33 & 23.31 & 23.20\\
20 & 15.64 & 15.64 & 15.22\\
50 & 10.93 & 10.93 & 9.94\\
250 & 4.35 & 4.35 & 0.67\\
1000 & 1.37 & 1.37 & $-7.32$
\end{tabular}
\end{center}

At 20 nm the logarithm is 2.7\% below the film value, and at 50 nm 9\% below. Vacuum charges 20 nm apart would have 72 meV, and charges in bulk material of the same permittivity 0.72 meV. The Rytova--Keldysh error there is 0.002 meV, against a bound of 0.029 meV. Height matters only at short range: at 5 nm, charges on the same face have 23.65 meV and on opposite faces 22.96 meV, while at 20 nm both have 15.64 meV.

The film holds 93\% of the flux at 20 nm, 54\% at 250 nm and 22\% at 1000 nm. The midplane force is within 10\% of $1/(r_0\rho)$ from 3.1 to 30 nm. The upper end is only $0.12\,r_0$, as the leakage term $s\eta$ requires.

An AlN film of equal thickness, with a rough permittivity of 9, has $r_0=22.5$ nm. Its 10\% range shrinks to 2.8--4.4 nm, where the force passes from the bulk law to the leaking one. At 15 nm the film energy is 63.8 meV, Rytova--Keldysh gives 63.5 meV and the logarithm 33.4 meV. Real AlN is uniaxial, and the in-plane permittivity sets $r_0$; rough values of 7.8 in the plane and 9.3 normal to it move the energy to 67 meV and the range to 2.5--3.9 nm. Either way the potential survives; the logarithm does not.

\section{Real films}

The membrane values are round numbers in the rough regime of free-standing perovskite-oxide films, whose permittivity varies strongly with material, thickness and temperature. A film may also rest on a substrate, thick compared with all distances considered. If the substrate has permittivity $\epsilon_s$, the escape term in (\ref{eq:balance}) becomes $(1+\epsilon_s)k\Phi$. The prefactor $1/r_0$ remains, but the length inside $I$ becomes $\epsilon d/(1+\epsilon_s)$. For $\epsilon_s=4$ it is 100 nm, so charges 20 nm apart have $s=0.2$ and the energy tabulated at 50 nm, 10.9 instead of 15.6 meV.

Stray mobile carriers can matter more, depending on their density. With areal density $n$ and thermal energy $T$, their linear response adds a charge $-n\Phi/T$ to the source in the sheet equation, so that
\begin{equation}
\Phi=\frac{2\pi}{k+r_0k^2+k_s},\qquad k_s=\frac{2\pi n}{T}.
\end{equation}
When sideways flux dominates escape, the range is about $\sqrt{r_0/k_s}$, with only a weak power-law tail beyond it. At 300 K and $n=10^{10}$ cm$^{-2}$ this range is 85 nm, and the energy at 20 nm falls from 15.6 to about 8.2 meV. Linear response requires $\Phi\ll T$ and many carriers within the range; here there are only about two, and a nonlinear Boltzmann response moves the value to 8.6 meV for carriers of the same sign as the pair and to 7.7 meV for the opposite sign. Escape gains weight as the density falls. At $1.1\times10^9$ cm$^{-2}$ the length $\sqrt{r_0/k_s}$ reaches $r_0$. At $k=1/r_0$ the escape term $k$ equals the sideways term $r_0k^2$, so the formula is then only a rough estimate. Carriers lower the energy much more than they change its slope. The range in which the force stays within 10\% of $1/(r_0\rho)$ ends at 30 nm without carriers, at 27 nm for $1.1\times10^9$ cm$^{-2}$, at 18 nm for $10^{10}$ cm$^{-2}$, at 8 nm for $10^{11}$ cm$^{-2}$ and below 4 nm for $10^{12}$ cm$^{-2}$. The full range therefore needs a density of about $10^9$ cm$^{-2}$ or less, and little of it is left above $10^{11}$ cm$^{-2}$.

Other changes, each made alone for midplane charges 20 nm apart, are as follows. Two 0.4 nm surface skins of permittivity 10 raise the energy to 17.3 meV. Halving the permittivity normal to the film leaves it at 15.6 meV. Charges too fast for the lattice to follow, with a rough electronic permittivity of 5, have 61 meV. How far linearity fails depends on the material: the field reaches a rough nonlinear threshold of 0.1 MV/cm at 1.2 nm, but a threshold of 0.01 MV/cm would be reached at 5.7 nm, inside the logarithmic range. A rough breakdown field of 1 MV/cm corresponds to 0.4 nm, about one perovskite cell, where a continuum permittivity no longer applies. Finally, 15.6 meV is 0.6 of the thermal energy of 25.9 meV at 300 K. If the charges were free to move, the Boltzmann factor of the pair at this distance would differ from that of a distant pair by a factor $e^{0.6}\approx1.8$. The remaining values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
film thickness d = 5.0 nm, permittivity = 100
length r0 = 250.0 nm, r0/d = 50.0
e^2/(4 pi eps0) = 1.43996 eV nm
energy scale e^2/(4 pi eps0 r0) = 5.760 meV
same scale in hartree = 2.1167e-04
midplane charges: rho (nm), then exact, Rytova-Keldysh, log (meV)
      2   29.3004   28.5237   28.4782
      5   23.3334   23.3127   23.2004
     10   19.4331   19.4284   19.2080
     20   15.6447   15.6425   15.2156
     50   10.9290   10.9282    9.9379
    100    7.7466    7.7463    5.9455
    250    4.3465    4.3464    0.6677
   1000    1.3748    1.3748   -7.3171
   5000    0.2873    0.2873  -16.5872
reference distance = 20 nm, s = 0.080
  vacuum Coulomb energy there = 71.998 meV
  bulk Coulomb energy there = 0.7200 meV
  error bound there = 0.0286 meV
  actual error, midplane = 0.00223 meV
rho 5 nm: same surface 23.6506, opposite 22.9632 meV
rho 20 nm: same surface 15.6392, opposite 15.6390 meV
largest error/bound over all tested cases = 0.492
flux share inside film at 20 nm = 0.9304
flux share inside film at 100 nm = 0.7401
flux share inside film at 250 nm = 0.5389
flux share inside film at 1000 nm = 0.2211
force logarithmic within 10%: 3.13 to 30.07 nm
AlN film, rough permittivity 9: r0 = 22.5 nm
  force logarithmic within 10%: 2.76 to 4.39 nm
  at 15 nm exact = 63.770 meV
  Rytova-Keldysh = 63.539 meV, log = 33.369 meV
neglected effects, midplane energy at 20 nm:
  model as stated: 15.645 meV
  two 0.4 nm skins of permittivity 10: 17.310 meV
  normal permittivity 50: 15.647 meV
  fast charges, permittivity 5: 61.224 meV
  mobile carriers 1e+10 cm^-2: 8.178 meV
  their screening length = 84.5 nm
  carrier density that screens at r0 = 1.14e+09 cm^-2
  density/(free-mass 2D states within kT) = 9.3e-04
  rough nonlinear field 0.1 MV/cm reached at 1.20 nm
  rough breakdown field 1.0 MV/cm reached at 0.38 nm
  field of one charge at 20 nm = 0.00268 MV/cm
  thermal energy at 300 K = 25.85 meV
\end{verbatim}
